# The Mott-Gurney Law and Its Limits in High-k Films: test program

```python
"""
Test of the Mott-Gurney law J = (9/8) eps mu V^2 / L^3.

J: current density, eps: permittivity, mu: constant mobility,
V: potential drop from injecting to collecting contact, L: film thickness.
Carriers are positive by convention, but the collecting contact is called
the anode, as for electrons. The law assumes one carrier species,
no traps or doping, drift only, and zero field at the injecting contact.
Independent checks use moving charge sheets, drift-diffusion equations,
and direct quadrature of a film with or without shallow traps.
SI units are used internally except in the dimensionless sheet model, the
scaled drift-diffusion equations, and energies given in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq


def mott_gurney(eps, mobility, voltage, length):
    return 9 * eps * mobility * voltage**2 / (8 * length**3)


def sheet_model(length, voltage, contact_field=0.0, sheet=0.004):
    """Move discrete charge sheets with eps = mu = 1 at fixed voltage.

    Sheets enter only while the field left at the contact is at least
    contact_field. Return mean current, anode field, middle field, transit time.
    """
    time_scale = length**2 / voltage
    dt = time_scale / 2000
    steps = 20000
    ladder = sheet * (np.arange(5000) + 0.5)
    positions = np.zeros(0)
    births = np.zeros(0)
    samples, transits = [], []
    for step in range(steps):
        time = step * dt
        field_0 = (voltage - sheet * np.sum(length - positions)) / length
        number_new = max(0, int(np.floor((field_0 - contact_field) / sheet)))
        if number_new:
            positions = np.concatenate((positions, np.zeros(number_new)))
            births = np.concatenate((births, np.full(number_new, time)))
            field_0 -= number_new * sheet
        fields = field_0 + ladder[:len(positions)][::-1]
        if step >= steps // 2:
            middle = field_0 + sheet * np.count_nonzero(positions < length / 2)
            anode = field_0 + sheet * len(positions)
            samples.append((sheet * fields.sum() / length, anode, middle))
        positions = positions + dt * fields
        leaving = positions >= length
        if np.any(leaving):
            if step >= steps // 2:
                transits.extend(time + dt - births[leaving])
            positions = positions[~leaving]
            births = births[~leaving]
    return (*np.mean(samples, axis=0), np.mean(transits))


def drift_diffusion(contact_density, voltages):
    """Solve scaled drift-diffusion with equal densities at both contacts.

    Voltage is in kT/q and current in eps mu (kT/q)^2/L^3.
    Return currents, zero-field positions, and zero-voltage conductance.
    """
    k = brentq(lambda z: 2 * z**2 / np.cos(z / 2)**2 - contact_density,
               1e-6, np.pi - 1e-9)
    mesh = (1 - np.cos(np.pi * np.linspace(0, 1, 501))) / 2
    angle = k * (mesh - 0.5)
    state = np.vstack((-2 * np.log(np.cos(angle) / np.cos(k / 2)),
                       2 * k * np.tan(angle),
                       2 * k**2 / np.cos(angle)**2))
    resistance = quad(lambda s: np.cos(k * (s - 0.5))**2 / (2 * k**2), 0, 1)[0]
    current = np.array([0.0])
    present, increment = 0.0, 4.0
    currents, zero_planes = [], []

    def equations(s, y, p):
        return np.vstack((y[1], y[2], y[1] * y[2] - p[0]))

    for target in voltages:
        while present < target:
            trial = min(present + increment, target)

            def boundary(left, right, p):
                return np.array([left[0], right[0] - trial,
                                 left[2] - contact_density,
                                 right[2] - contact_density])

            solution = solve_bvp(equations, boundary, mesh, state, p=current,
                                 tol=1e-4, max_nodes=5000)
            if solution.success and np.all(solution.y[2] > 0):
                present = trial
                state = solution.sol(mesh)
                current = solution.p
                increment *= 1.3
            else:
                increment /= 2
                assert increment > 1e-3, "drift-diffusion continuation failed"
        currents.append(current[0])
        zero_planes.append(brentq(lambda s: solution.sol(s)[1], 0, 0.5))
    return np.array(currents), np.array(zero_planes), 1 / resistance


def trapped_current(eps, mobility, voltage, length, traps, release_density):
    """Find drift current by integrating Gauss's law over electric field."""
    fractions = (np.arange(4000) + 0.5) / 4000

    def thickness_and_voltage(current, anode_field):
        fields = anode_field * fractions
        free = current / (const.e * mobility * fields)
        trapped = traps * free / (free + release_density)
        dx_df = eps / (const.e * (free + trapped))
        width = anode_field / len(fractions)
        return np.sum(dx_df) * width, np.sum(fields * dx_df) * width

    def voltage_error(log_current):
        current = np.exp(log_current)
        log_field = brentq(
            lambda z: thickness_and_voltage(current, np.exp(z))[0] / length - 1,
            np.log(1e-6 * voltage / length), np.log(1e5 * voltage / length))
        return thickness_and_voltage(current, np.exp(log_field))[1] / voltage - 1

    reference = mott_gurney(eps, mobility, voltage, length)
    return np.exp(brentq(voltage_error, np.log(1e-8 * reference),
                         np.log(10 * reference)))


# Discrete charge-sheet experiment, without the derived current law.
base = sheet_model(1.0, 1.0)
thick = sheet_model(2.0, 1.0)
high_voltage = sheet_model(1.0, 2.0)
limited = sheet_model(1.0, 1.0, contact_field=0.5)
length_power = np.log2(thick[0] / base[0])
voltage_power = np.log2(high_voltage[0] / base[0])
limited_formula = brentq(
    lambda j: ((0.5**2 + 2 * j)**1.5 - 0.5**3) / (3 * j) - 1, 0.1, 1.125)
assert abs(base[0] / mott_gurney(1, 1, 1, 1) - 1) < 0.01
assert abs(length_power + 3) < 0.03
assert abs(voltage_power - 2) < 0.03
assert abs(base[1] / 1.5 - 1) < 0.01
assert abs(base[2] / (1.5 * np.sqrt(0.5)) - 1) < 0.01
assert abs(base[3] / (4 / 3) - 1) < 0.015
assert limited[0] < base[0]
assert abs(limited[0] / limited_formula - 1) < 0.015

# Rough TiO2 test-capacitor parameters.
temperature = 300.0
length = 100e-9
voltage = 5.0
relative_permittivity = 40.0
mobility = 0.1e-4
contact_density = 1e26
eps = relative_permittivity * const.epsilon_0
thermal_voltage = const.k * temperature / const.e
current_mg = mott_gurney(eps, mobility, voltage, length)
mean_field = voltage / length
anode_field = 1.5 * mean_field
anode_density = 0.75 * eps * voltage / (const.e * length**2)
areal_charge = 1.5 * eps * voltage / length
transit_time = 4 * length**2 / (3 * mobility * voltage)
band_density = 2 * (const.m_e * const.k * temperature
                    / (2 * np.pi * const.hbar**2))**1.5

# Diffusion and finite density of the injecting reservoir.
density_scale = const.e * length**2 / (eps * thermal_voltage)
scaled_voltages = np.array([1.0, 1 / thermal_voltage,
                            5 / thermal_voltage, 20 / thermal_voltage])
dd_current, zero_planes, conductance = drift_diffusion(
    contact_density * density_scale, scaled_voltages)
dd_ratio = dd_current / (9 * scaled_voltages**2 / 8)
assert abs(dd_current[0] / conductance - 1) < 0.02
assert dd_ratio[1] > dd_ratio[2] > dd_ratio[3]
assert abs(dd_ratio[3] - 1) < 0.12
dd_thick, _, _ = drift_diffusion(4 * contact_density * density_scale,
                                [voltage / thermal_voltage])
dd_sparse, _, _ = drift_diffusion(band_density * density_scale,
                                 [voltage / thermal_voltage])
dd_length_power = np.log2(dd_thick[0] / (8 * dd_current[2]))
sparse_ratio = dd_sparse[0] / (9 * (voltage / thermal_voltage)**2 / 8)
assert abs(dd_length_power + 3) < 0.1

# One shallow trap level; empty traps are neutral and have degeneracy one.
trap_density = 1e25
trap_depth = 0.3
release_density = band_density * np.exp(-trap_depth / thermal_voltage)
free_film = trapped_current(eps, mobility, voltage, length, 0, release_density)
trap_film = trapped_current(eps, mobility, voltage, length,
                            trap_density, release_density)
low_trap = trapped_current(eps, mobility, 0.05, length,
                           trap_density, release_density)
dilute_factor = release_density / (release_density + trap_density)
low_trap_ratio = low_trap / mott_gurney(eps, mobility, 0.05, length)
assert abs(free_film / current_mg - 1) < 1e-3
assert abs(low_trap_ratio / dilute_factor - 1) < 0.03
assert trap_film < free_film

# Sizes of other neglected effects, using rough material parameters.
background_density = 1e23
ohmic_ratio = const.e * background_density * mobility * mean_field / current_mg
breakdown_field = 2e8
hop_length = 0.4e-9
hop_argument = const.e * anode_field * hop_length / (2 * const.k * temperature)
hop_factor = np.sinh(hop_argument) / hop_argument
hole_barrier = 3.0
barrier_width = hole_barrier / anode_field
hole_exponent = quad(
    lambda x: 2 * np.sqrt(2 * const.m_e * const.e
                          * max(hole_barrier - anode_field * x, 0)) / const.hbar,
    0, barrier_width)[0]
thermal_conductivity = 3.0
heating_bound = current_mg * voltage * length / thermal_conductivity
warm_temperature = 358.0
activation_energy = 0.1
warm_factor = np.exp(activation_energy * const.e / const.k
                     * (1 / temperature - 1 / warm_temperature))

print("Charge sheets: L=V=eps=mu=1 unless stated")
print(f"current: {base[0]:.4f}; law: {mott_gurney(1, 1, 1, 1):.4f}")
print(f"thickness exponent: {length_power:.4f}")
print(f"voltage exponent: {voltage_power:.4f}")
print(f"anode field: {base[1]:.4f}; middle field: {base[2]:.4f}")
print(f"transit time: {base[3]:.4f}")
print(f"current at contact field 0.5: {limited[0]:.4f}")
print(f"formula at contact field 0.5: {limited_formula:.4f}")
print("TiO2 example (rough material parameters)")
print(f"thickness: {length*1e9:.0f} nm; voltage: {voltage:.1f} V")
print(f"temperature: {temperature:.0f} K; kT/q: {thermal_voltage:.5f} V")
print(f"relative permittivity: {relative_permittivity:.0f}")
print(f"mobility: {mobility*1e4:.2f} cm2/Vs")
print(f"Mott-Gurney current: {current_mg/1e4:.4e} A/cm2")
print(f"current by quadrature: {free_film/1e4:.4e} A/cm2")
print(f"mean field: {mean_field/1e8:.3f} MV/cm")
print(f"anode field: {anode_field/1e8:.3f} MV/cm")
print(f"anode electron density: {anode_density/1e6:.3e} cm^-3")
print(f"mobile charge: {areal_charge*100:.4f} uC/cm2")
print(f"transit time: {transit_time*1e9:.4f} ns")
for new_length, new_voltage in [(200e-9, 5.0), (200e-9, 10.0)]:
    new_current = mott_gurney(eps, mobility, new_voltage, new_length)
    print(f"law at {new_length*1e9:.0f} nm, {new_voltage:.0f} V: "
          f"{new_current/1e4:.4e} A/cm2")
print("Drift-diffusion, equal contact densities")
print(f"contact density: {contact_density/1e6:.2e} cm^-3")
print(f"current/conductance at V=kT/q: {dd_current[0]/conductance:.4f}")
for volts, ratio in zip([1, 5, 20], dd_ratio[1:]):
    print(f"J/J_MG at {volts} V: {ratio:.4f}")
print(f"current at 5 V: {dd_ratio[2]*current_mg/1e4:.4e} A/cm2")
print(f"zero-field plane at 5 V: {zero_planes[2]*length*1e9:.2f} nm")
print(f"thickness exponent, 100 to 200 nm: {dd_length_power:.4f}")
print(f"band density for mass m_e: {band_density/1e6:.3e} cm^-3")
print(f"J/J_MG with that contact density: {sparse_ratio:.4f}")
print("Other neglected effects (rough inputs, drift without diffusion)")
print(f"trap density: {trap_density/1e6:.1e} cm^-3; depth: {trap_depth:.2f} eV")
print(f"trap-limited J/J_MG at 5 V: {trap_film/current_mg:.4e}")
print(f"empty-trap factor: {dilute_factor:.4e}")
print(f"trap-limited J/J_MG at 0.05 V: {low_trap_ratio:.4e}")
print(f"background density: {background_density/1e6:.1e} cm^-3")
print(f"background ohmic current/J_MG: {ohmic_ratio:.4f}")
print(f"anode density/band density: {anode_density/band_density:.4f}")
print(f"contact density/band density: {contact_density/band_density:.3f}")
print(f"breakdown field: {breakdown_field/1e8:.1f} MV/cm; "
      f"anode fraction: {anode_field/breakdown_field:.3f}")
print(f"hop length: {hop_length*1e9:.1f} nm; mobility factor: {hop_factor:.3f}")
print(f"hole barrier: {hole_barrier:.1f} eV; mass: 1 m_e")
print(f"hole tunnelling exponent: {hole_exponent:.1f}")
print(f"thermal conductivity: {thermal_conductivity:.1f} W/(m K)")
print(f"film heating bound at J_MG, ideal heat sink: {heating_bound:.2f} K")
print(f"mobility activation energy: {activation_energy:.2f} eV")
print(f"mobility factor at {warm_temperature:.0f} K: {warm_factor:.3f}")
print("OK")
```

Output:

```
Charge sheets: L=V=eps=mu=1 unless stated
current: 1.1248; law: 1.1250
thickness exponent: -3.0000
voltage exponent: 2.0000
anode field: 1.4999; middle field: 1.0606
transit time: 1.3322
current at contact field 0.5: 0.8054
formula at contact field 0.5: 0.8080
TiO2 example (rough material parameters)
thickness: 100 nm; voltage: 5.0 V
temperature: 300 K; kT/q: 0.02585 V
relative permittivity: 40
mobility: 0.10 cm2/Vs
Mott-Gurney current: 9.9610e+03 A/cm2
current by quadrature: 9.9610e+03 A/cm2
mean field: 0.500 MV/cm
anode field: 0.750 MV/cm
anode electron density: 8.290e+17 cm^-3
mobile charge: 2.6563 uC/cm2
transit time: 0.2667 ns
law at 200 nm, 5 V: 1.2451e+03 A/cm2
law at 200 nm, 10 V: 4.9805e+03 A/cm2
Drift-diffusion, equal contact densities
contact density: 1.00e+20 cm^-3
current/conductance at V=kT/q: 1.0033
J/J_MG at 1 V: 1.8759
J/J_MG at 5 V: 1.2193
J/J_MG at 20 V: 1.0547
current at 5 V: 1.2145e+04 A/cm2
zero-field plane at 5 V: 3.37 nm
thickness exponent, 100 to 200 nm: -2.9616
band density for mass m_e: 2.509e+19 cm^-3
J/J_MG with that contact density: 1.1607
Other neglected effects (rough inputs, drift without diffusion)
trap density: 1.0e+19 cm^-3; depth: 0.30 eV
trap-limited J/J_MG at 5 V: 3.0262e-05
empty-trap factor: 2.2897e-05
trap-limited J/J_MG at 0.05 V: 2.2954e-05
background density: 1.0e+17 cm^-3
background ohmic current/J_MG: 0.0804
anode density/band density: 0.0330
contact density/band density: 3.985
breakdown field: 2.0 MV/cm; anode fraction: 0.375
hop length: 0.4 nm; mobility factor: 1.057
hole barrier: 3.0 eV; mass: 1 m_e
hole tunnelling exponent: 473.3
thermal conductivity: 3.0 W/(m K)
film heating bound at J_MG, ideal heat sink: 16.60 K
mobility activation energy: 0.10 eV
mobility factor at 358 K: 1.871
OK
```
